# Catalytic-probe heating fixes a product, not the recombination probability: a numerical check

```python
"""Catalytic-probe heating: what does it determine?

Result under test: in steady state, if no O2 from the gas dissociates on the
surface, the recombination heat per area is
    q = gamma * beta * J * D / 2
J     atom flux striking the surface
gamma net fraction of striking atoms lost to recombination
D     energy released per molecule formed
beta  1 - (mean energy above thermal carried off per molecule) / D
Heating therefore fixes gamma*beta, not gamma.
R is the probability that a particle leaving the bead is scattered back to it.
It is found for isotropic scattering with the O2 free path, and one value serves
atoms and molecules. Hard spheres with the real masses give a lower R, for atoms
about 0.03 at 20 mTorr and 0.36 at 200 mTorr, so the depletion, the heat ratios
and the gain by return are rough sizes only.
Units: cm, s, eV, K, W unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(12345)
EV = const.e
KB = const.k / const.e                      # eV/K
AMU = const.atomic_mass

# ---------------- inputs: round values, typical of an oxygen afterglow
D = 5.1                                     # eV per O2, rough
T_GAS = 300.0
PRESSURE_MTORR = 20.0
HIGH_PRESSURE_MTORR = 200.0
ATOM_DENSITY = 6e13
BEAD = 0.05                                 # bead radius, cm
OUTER = 1.0                                 # gas is well mixed beyond this, cm
SITES = 1e15                                # adsorption sites per cm2
DIAMETER = 0.36e-7                          # collision diameter, cm, rough
EMISSIVITY = 0.3
HEAT_CAPACITY = 4.0                         # J/(cm3 K), rough for a metal
LEAD_CONDUCTANCE = 5e-6                     # W/K


def mean_speed(mass_amu, temperature):
    return 100 * np.sqrt(8 * const.k * temperature / (np.pi * mass_amu * AMU))


def gas_density(pressure_mtorr):
    pascal = pressure_mtorr * 1e-3 * const.torr
    return pascal / (const.k * T_GAS) * 1e-6


def mean_free_path(pressure_mtorr):
    return 1 / (np.sqrt(2) * gas_density(pressure_mtorr) * np.pi * DIAMETER**2)


# ---------------- kinetic theory checks (speeds in units of sqrt(kT/m))
def gauss(u):
    return np.exp(-u * u / 2) / np.sqrt(2 * np.pi)


unit_flux = quad(lambda u: u * gauss(u), 0, 12)[0]
normal_energy = quad(lambda u: u**3 / 2 * gauss(u), 0, 12)[0] / unit_flux
side_energy = quad(lambda u: u**2 / 2 * gauss(u), -12, 12)[0]
assert abs(unit_flux - np.sqrt(8 / np.pi) / 4) < 1e-8
assert abs(normal_energy + 2 * side_energy - 2) < 1e-8
N_rot = np.arange(1, 201, 2)                # O2 has odd rotational levels only
rot_energy = 0.18e-3 * N_rot * (N_rot + 1)  # eV, rough rotational constant
weight = (2 * N_rot + 1) * np.exp(-rot_energy / (KB * T_GAS))
assert abs((weight @ rot_energy) / weight.sum() / (KB * T_GAS) - 1) < 0.01
v1, v2 = rng.normal(size=(2, 200000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 0.01


# ---------------- surface kinetics with heat summed over elementary steps
def rates(theta, flux, s):
    adsorb = flux * s["stick"] * (1 - theta)
    direct = flux * s["pickup"] * theta     # gas atom takes an adsorbed atom
    pair = s["pair"] * theta**2             # two adsorbed atoms combine
    desorb = s["desorb"] * theta
    return adsorb, direct, pair, desorb


def surface_heat(theta, flux, s):
    adsorb, direct, pair, desorb = rates(theta, flux, s)
    bind = s["bind"]
    return (bind * adsorb + (D - bind - s["x_direct"]) * direct
            + (D - 2 * bind - s["x_pair"]) * pair - bind * desorb)


def run_surface(flux, s):
    """Start from an empty surface; return times, coverage, heat and gas data."""
    def change(t, y):
        adsorb, direct, pair, desorb = rates(y[0], flux, s)
        return [(adsorb - direct - 2 * pair - desorb) / SITES]
    end = 40 * SITES / (flux * (s["stick"] + s["pickup"]))
    times = np.linspace(0, end, 8001)
    sol = solve_ivp(change, (0, end), [0.0], method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    theta = sol.y[0]
    adsorb, direct, pair, desorb = rates(theta[-1], flux, s)
    gamma = (adsorb + direct - desorb) / flux
    carried = s["x_direct"] * direct + s["x_pair"] * pair
    beta = 1 - carried / (D * (direct + pair))
    return times, theta, surface_heat(theta, flux, s), gamma, beta


def simple_surface(probability, accommodation, bind):
    return dict(stick=probability, pickup=probability, pair=0.0, desorb=0.0,
                bind=bind, x_direct=(1 - accommodation) * D, x_pair=0.0)


surfaces = {"A": simple_surface(0.10, 0.90, 3.0),
            "B": simple_surface(0.20, 0.45, 2.0)}
for s in surfaces.values():
    assert s["x_direct"] <= D - s["bind"]   # energy available to the molecule

speed = mean_speed(15.999, T_GAS)
flux = ATOM_DENSITY * speed / 4

# mixed mechanism with atom desorption: binding energy must drop out
mixed_heats = []
for bind in (1.0, 2.0):
    mixed = dict(stick=0.3, pickup=0.05, pair=2e16, desorb=1e16,
                 bind=bind, x_direct=2.2, x_pair=0.8)
    _, _, heat, gamma, beta = run_surface(flux, mixed)
    assert abs(heat[-1] / (gamma * beta * flux * D / 2) - 1) < 1e-6
    mixed_heats.append(heat[-1])
assert abs(mixed_heats[0] / mixed_heats[1] - 1) < 1e-6
mixed_gamma, mixed_beta = gamma, beta

# the two surfaces heat alike at every atom density but consume atoms unlike
for density in (1e13, ATOM_DENSITY, 3e14):
    trial = density * speed / 4
    run_a = run_surface(trial, surfaces["A"])
    run_b = run_surface(trial, surfaces["B"])
    assert abs(run_a[2][-1] / run_b[2][-1] - 1) < 1e-6
    assert abs(run_b[3] / run_a[3] - 2) < 1e-6

# ---------------- bead temperature and calorimetry from the cooling curve
area = 4 * np.pi * BEAD**2
capacity = HEAT_CAPACITY * BEAD / 3         # J/(cm2 K)
molecule_density = gas_density(PRESSURE_MTORR) - ATOM_DENSITY
molecule_flux = molecule_density * mean_speed(31.998, T_GAS) / 4


def heat_loss(temperature):
    radiation = EMISSIVITY * const.sigma * 1e-4 * (temperature**4 - T_GAS**4)
    conduction = (3 * const.k * molecule_flux + LEAD_CONDUCTANCE / area)
    return radiation + conduction * (temperature - T_GAS)


def calorimetry(heat_watt):
    """Warm to steady state, switch off, and read the initial cooling slope."""
    warm = solve_ivp(lambda t, y: (heat_watt - heat_loss(y)) / capacity,
                     (0, 5000), [T_GAS], method="LSODA", rtol=1e-10, atol=1e-9)
    top = warm.y[0, -1]
    step = 0.5
    cool = solve_ivp(lambda t, y: -heat_loss(y) / capacity, (0, 2 * step), [top],
                     t_eval=[0, step, 2 * step], rtol=1e-11, atol=1e-10)
    t0, t1, t2 = cool.y[0]
    return top, (-3 * t0 + 4 * t1 - t2) / (2 * step)


results = {}
for name, s in surfaces.items():
    times, theta, heat, gamma, beta = run_surface(flux, s)
    assert abs(heat[-1] / (gamma * beta * flux * D / 2) - 1) < 1e-6
    watt = heat[-1] * EV
    top, slope = calorimetry(watt)
    measured = -capacity * slope
    assert abs(measured / watt - 1) < 1e-3
    apparent = 2 * measured / (EV * flux * D)
    assert abs(apparent / (gamma * beta) - 1) < 1e-3
    settle = np.interp(1 - np.exp(-1), theta[:2000] / theta[-1], times[:2000])
    excess = np.trapezoid(heat - heat[-1], times) if hasattr(np, "trapezoid") \
        else np.trapz(heat - heat[-1], times)
    results[name] = dict(gamma=gamma, beta=beta, watt=watt, top=top, slope=slope,
                         apparent=apparent, settle=settle,
                         start=heat[0] / heat[-1], extra=excess * EV / capacity,
                         limit=apparent * D / s["bind"])
    assert apparent <= gamma <= results[name]["limit"]
assert abs(results["A"]["top"] - results["B"]["top"]) < 1e-3


# ---------------- particle simulation of scattering around the bead
def follow(radius, cosine, path, bead, outer, loss):
    """Fraction finally lost on the bead; survivors re-emitted diffusely."""
    r, mu = radius.copy(), cosine.copy()
    total, lost = r.size, 0
    while r.size:
        free = rng.exponential(path, r.size)
        impact2 = r * r * (1 - mu * mu)
        to_exit = -r * mu + np.sqrt(np.maximum(outer**2 - impact2, 0))
        aimed = (mu < 0) & (impact2 < bead**2)
        to_bead = np.where(aimed, -r * mu
                           - np.sqrt(np.maximum(bead**2 - impact2, 0)), np.inf)
        strikes = to_bead < free
        leaves = ~strikes & (to_exit <= free)
        taken = strikes & (rng.random(r.size) < loss)
        lost += taken.sum()
        new_r = np.sqrt(np.maximum(r * r + free**2 + 2 * r * free * mu, 0))
        new_mu = rng.uniform(-1, 1, r.size)
        new_r[strikes] = bead
        new_mu[strikes] = np.sqrt(rng.random(strikes.sum()))
        keep = ~(leaves | taken)
        r, mu = new_r[keep], new_mu[keep]
    return lost / total


def from_bead(count, path, bead, outer, loss=1.0):
    return follow(np.full(count, bead), np.sqrt(rng.random(count)),
                  path, bead, outer, loss)


def flux_factor(back, gamma):
    return (1 - back) / (1 - back * (1 - gamma))


def recovered_share(back, quench):
    return back * quench / (1 - back * (1 - quench))


# test in a strongly scattering small geometry (lengths in bead radii);
# tolerances are about four standard deviations of the counting noise
test_back = from_bead(200000, 1.0, 1.0, 5.0)
count = 1000000
inward = follow(np.full(count, 5.0), -np.sqrt(rng.random(count)),
                1.0, 1.0, 5.0, 0.3)
simulated_loss = inward * 25
predicted_loss = 0.3 * flux_factor(test_back, 0.3)
assert abs(simulated_loss / predicted_loss - 1) < 0.04
assert abs(predicted_loss / 0.3 - 1) > 0.06  # depletion is visible in this test
simulated_share = from_bead(200000, 1.0, 1.0, 5.0, 0.3)
assert abs(simulated_share / recovered_share(test_back, 0.3) - 1) < 0.04

back_low = from_bead(100000, mean_free_path(PRESSURE_MTORR), BEAD, OUTER)
back_high = from_bead(40000, mean_free_path(HIGH_PRESSURE_MTORR), BEAD, OUTER)


def scaled_heat(gamma, beta, back, quench):
    """Heat / (undisturbed flux * D/2), summed over successive returns.

    All excess energy is taken to be long-lived internal excitation.
    """
    k = np.arange(400)
    atoms = np.sum((1 - back) * gamma * ((1 - gamma) * back)**k)
    energy = np.sum(back * quench * ((1 - quench) * back)**k)
    return atoms * (beta + (1 - beta) * energy)


def separate(heat_low, heat_high):
    """Straight line of 1/heat against R/(1-R), quenching ignored."""
    x_low, x_high = (b / (1 - b) for b in (back_low, back_high))
    slope = (1 / heat_high - 1 / heat_low) / (x_high - x_low)
    intercept = 1 / heat_low - slope * x_low
    return slope / intercept, 1 / slope


high = {}
for name, r in results.items():
    pair = [scaled_heat(r["gamma"], r["beta"], b, 0.0)
            for b in (back_low, back_high)]
    found = separate(*pair)
    assert np.allclose(found, (r["gamma"], r["beta"]), rtol=1e-5)
    high[name] = pair
A, B = results["A"], results["B"]
assert high["A"][1] / high["B"][1] > 1.03   # degeneracy is lifted by depletion
QUENCH = 0.1
biased = separate(*[scaled_heat(B["gamma"], B["beta"], b, QUENCH)
                    for b in (back_low, back_high)])
assert abs(biased[0] / B["gamma"] - 1) > 0.2

# ---------------- sizes of neglected effects, surface B at the low pressure
heat_ev = B["watt"] / EV
depletion = 1 - flux_factor(back_low, B["gamma"])
gain = [(1 - B["beta"]) / B["beta"] * recovered_share(back_low, q)
        for q in (QUENCH, 1.0)]
# atoms that do not recombine are taken to leave at the bead temperature;
# the fine-structure energy of the atoms is left out
sensible = flux * KB * (B["gamma"] / 2 * (4 * T_GAS - 3 * B["top"])
                        + 2 * (1 - B["gamma"]) * (T_GAS - B["top"]))
# ion flux for a sheath thin beside the bead; at 1e9 cm^-3 the Debye length is
# about half the bead radius, and ion heating can be several times larger
ION_ENERGY, ELECTRON_EV = 20.0, 1.0
ion_speed = 100 * np.sqrt(EV * ELECTRON_EV / (31.998 * AMU))
ion_limit = 0.01 * heat_ev / (0.6 * ion_speed * ION_ENERGY)
META_SHARE, META_QUENCH, META_ENERGY = 0.1, 0.01, 1.0
metastable = META_SHARE * META_QUENCH * META_ENERGY * molecule_flux / heat_ev
ACTIVATION = 0.02
thermal_rise = np.exp(ACTIVATION / KB * (1 / T_GAS - 1 / B["top"])) - 1

# ---------------- printed numbers
print(f"energy released per O2 (rough): {D:.1f} eV")
print(f"gas: {PRESSURE_MTORR:.0f} mTorr, {T_GAS:.0f} K; bead radius {BEAD*10:.1f} mm")
print(f"atom density: {ATOM_DENSITY:.1e} cm^-3")
print(f"mean atom speed: {speed:.3e} cm/s")
print(f"atom flux: {flux:.3e} cm^-2 s^-1")
print(f"emissivity {EMISSIVITY:.1f}; heat capacity {HEAT_CAPACITY:.1f} J/(cm3 K)")
print(f"lead conductance: {LEAD_CONDUCTANCE*1e6:.1f} uW/K; sites {SITES:.0e} cm^-2")
for name, r in results.items():
    s = surfaces[name]
    print(f"{name}: gamma {r['gamma']:.3f}, beta {r['beta']:.3f}, "
          f"binding {s['bind']:.1f} eV")
    print(f"{name}: energy carried off per molecule: {s['x_direct']:.3f} eV")
    print(f"{name}: heat flux {r['watt']*1e3:.2f} mW/cm2, "
          f"bead power {r['watt']*area*1e3:.3f} mW")
    print(f"{name}: bead temperature {r['top']:.1f} K, "
          f"cooling slope {r['slope']:.4f} K/s")
    print(f"{name}: apparent gamma (beta set to 1): {r['apparent']:.4f}")
    print(f"{name}: upper bound on gamma from binding (direct pickup, only atoms fill sites): {r['limit']:.3f}")
    print(f"{name}: atoms consumed: {r['gamma']*flux:.3e} cm^-2 s^-1")
    print(f"{name}: initial heat / steady heat: {r['start']:.2f}")
    print(f"{name}: coverage time {r['settle']*1e3:.2f} ms, "
          f"transient warming {r['extra']*1e3:.2f} mK")
print(f"mixed mechanism test: gamma {mixed_gamma:.4f}, beta {mixed_beta:.4f}")
print(f"simulation test, R: {test_back:.3f}")
print(f"atom loss simulated {simulated_loss:.4f}, formula {predicted_loss:.4f}")
for p, back in ((PRESSURE_MTORR, back_low), (HIGH_PRESSURE_MTORR, back_high)):
    print(f"{p:.0f} mTorr: free path {mean_free_path(p)*10:.3f} mm, R {back:.3f}")
print(f"heat ratio A/B at 20 mTorr, no quenching: {high['A'][0]/high['B'][0]:.3f}")
print(f"heat ratio A/B at 200 mTorr, no quenching: {high['A'][1]/high['B'][1]:.3f}")
print(f"B from two pressures, quenching {QUENCH:.1f} ignored: "
      f"gamma {biased[0]:.3f}, beta {biased[1]:.3f}")
print(f"B: flux depletion at 20 mTorr: {100*depletion:.2f} %")
print(f"B: heat gain by return (isotropic R, all excess long-lived), quenching 0.1: {100*gain[0]:.2f} %")
print(f"B: heat gain by return (isotropic R, all excess long-lived), quenching 1: {100*gain[1]:.1f} %")
print(f"B: sensible heat of atoms / heating: {100*sensible/heat_ev:.2f} %")
print(f"ion density giving 1 % of heating if the sheath were thin: {ion_limit:.2e} cm^-3")
print(f"  (taking {ION_ENERGY:.0f} eV per ion, electrons at {ELECTRON_EV:.0f} eV)")
print(f"metastable O2 heat / heating: {100*metastable:.2f} %")
print(f"  (share {META_SHARE:.1f}, quenching {META_QUENCH:.2f}, "
      f"{META_ENERGY:.0f} eV each)")
print(f"gamma rise, gas to bead temperature: {100*thermal_rise:.1f} %")
print(f"  (taking activation energy {ACTIVATION:.2f} eV)")
print("all tests passed")
```

It prints:

```
energy released per O2 (rough): 5.1 eV
gas: 20 mTorr, 300 K; bead radius 0.5 mm
atom density: 6.0e+13 cm^-3
mean atom speed: 6.301e+04 cm/s
atom flux: 9.451e+17 cm^-2 s^-1
emissivity 0.3; heat capacity 4.0 J/(cm3 K)
lead conductance: 5.0 uW/K; sites 1e+15 cm^-2
A: gamma 0.100, beta 0.900, binding 3.0 eV
A: energy carried off per molecule: 0.510 eV
A: heat flux 34.75 mW/cm2, bead power 1.092 mW
A: bead temperature 352.2 K, cooling slope -0.5213 K/s
A: apparent gamma (beta set to 1): 0.0900
A: upper bound on gamma from binding (direct pickup, only atoms fill sites): 0.153
A: atoms consumed: 9.451e+16 cm^-2 s^-1
A: initial heat / steady heat: 1.31
A: coverage time 5.29 ms, transient warming 0.85 mK
B: gamma 0.200, beta 0.450, binding 2.0 eV
B: energy carried off per molecule: 2.805 eV
B: heat flux 34.75 mW/cm2, bead power 1.092 mW
B: bead temperature 352.2 K, cooling slope -0.5213 K/s
B: apparent gamma (beta set to 1): 0.0900
B: upper bound on gamma from binding (direct pickup, only atoms fill sites): 0.229
B: atoms consumed: 1.890e+17 cm^-2 s^-1
B: initial heat / steady heat: 1.74
B: coverage time 2.65 ms, transient warming 1.02 mK
mixed mechanism test: gamma 0.1010, beta 0.6357
simulation test, R: 0.286
atom loss simulated 0.2704, formula 0.2679
20 mTorr: free path 2.698 mm, R 0.065
200 mTorr: free path 0.270 mm, R 0.508
heat ratio A/B at 20 mTorr, no quenching: 1.007
heat ratio A/B at 200 mTorr, no quenching: 1.094
B from two pressures, quenching 0.1 ignored: gamma 0.080, beta 1.122
B: flux depletion at 20 mTorr: 1.37 %
B: heat gain by return (isotropic R, all excess long-lived), quenching 0.1: 0.84 %
B: heat gain by return (isotropic R, all excess long-lived), quenching 1: 7.9 %
B: sensible heat of atoms / heating: -2.60 %
ion density giving 1 % of heating if the sheath were thin: 1.04e+09 cm^-3
  (taking 20 eV per ion, electrons at 1 eV)
metastable O2 heat / heating: 3.00 %
  (share 0.1, quenching 0.01, 1 eV each)
gamma rise, gas to bead temperature: 12.1 %
  (taking activation energy 0.02 eV)
all tests passed
```
